# Ehrenfest Averaging and Packet Splitting in Tully's Extended Coupling Model: test program

```python
# Result under test: in Tully's extended coupling model, entered from the left on
# the lower surface below the threshold of the upper one, the exact packet splits
# into a transmitted and a reflected part, while one Ehrenfest trajectory moves on
# the averaged surface -(1-2P)W and is wholly transmitted.
# Symbols (atomic units): diabatic energies +A, -A; coupling w(x); W=sqrt(A^2+w^2);
# M mass; k entry momentum; P upper adiabatic population of the trajectory;
# p = 1/(1+exp(2 pi A/(C v))), v=k/M, semiclassical upper population.
import numpy as np
import mpmath as mp
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.constants import physical_constants

A, B, C, M = 6e-4, 0.1, 0.9, 2000.0
K0, X0, SIGMA_X, T_END = 10.0, -18.0, 1.5, 8000.0
HARTREE_EV = physical_constants["Hartree energy in eV"][0]


def coupling(x):
    left = B * np.exp(C * np.minimum(x, 0.0))
    right = B * (2.0 - np.exp(-C * np.maximum(x, 0.0)))
    return np.where(np.asarray(x) < 0, left, right)


def electronic_matrix(x):
    w = float(coupling(x))
    return np.array([[A, w], [w, -A]])


def upper_population(x, c):
    vectors = np.linalg.eigh(electronic_matrix(x))[1]
    return abs(vectors[:, 1] @ c) ** 2


def semiclassical_upper(k):
    return 1.0 / (1.0 + np.exp(2 * np.pi * A * M / (C * k)))


def ehrenfest_rhs(t, y):
    x, q, c1, c2 = y
    x = x.real
    e = np.exp(-C * abs(x))
    w = B * e if x < 0 else B * (2.0 - e)
    force = -2.0 * B * C * e * (np.conj(c1) * c2).real
    return np.array([q / M, force, -1j * (A * c1 + w * c2),
                     -1j * (w * c1 - A * c2)])


def exit_right(t, y):
    return y[0].real - 15.0


def exit_left(t, y):
    return y[0].real + 20.0


exit_right.terminal = True
exit_left.terminal = True


def ehrenfest(k, start_upper=False, t_end=None):
    c = [1.0, 0.0] if start_upper else [0.0, 1.0]
    y0 = np.array([X0, k] + c, dtype=complex)
    limit = t_end if t_end else 160.0 * M / k
    events = None if t_end else [exit_right, exit_left]
    sol = solve_ivp(ehrenfest_rhs, (0.0, limit), y0, method="DOP853",
                    rtol=1e-9, atol=1e-11, events=events,
                    dense_output=t_end is not None)
    assert sol.success
    if t_end is None:
        assert sol.status == 1      # the trajectory has left the region
    return sol


def mean_potential(y):
    x, c1, c2 = y[0].real, y[2], y[3]
    return (A * (abs(c1) ** 2 - abs(c2) ** 2)
            + 2 * coupling(x) * (np.conj(c1) * c2).real)


def scattering(k, start_upper=False):
    """Stationary two-channel scattering on a lattice with open ends.
    Returns T_lower, T_upper, R_lower, R_upper."""
    h = 0.004
    x = np.arange(-20.0, 12.0 + h / 2, h)
    n = len(x)
    entry = 0 if start_upper else 1
    levels = np.array([A, -A])
    energy = k * k / (2 * M) + levels[entry]

    def step_factor(v):
        g = 1.0 + M * h * h * (v - energy)
        if g < 1.0:
            return g + 1j * np.sqrt(1.0 - g * g)
        return complex(g - np.sqrt(g * g - 1.0))

    w = -2 * M * h * h * coupling(x)
    ab = np.zeros((5, 2 * n), dtype=complex)
    ab[0, 2:] = 1.0
    ab[4, :-2] = 1.0
    ab[2] = np.tile(-2 * (1 + M * h * h * (levels - energy)), n)
    ab[1, 1::2] = w
    ab[3, 0::2] = w
    f_left = np.array([step_factor(v) for v in levels])
    ab[2, :2] += f_left
    rhs = np.zeros(2 * n, dtype=complex)
    rhs[entry] = f_left[entry] - 1.0 / f_left[entry]
    values, vectors = np.linalg.eigh(electronic_matrix(x[-1]))
    f_right = np.array([step_factor(v) for v in values])
    end = vectors @ np.diag(f_right) @ vectors.T
    ab[2, -2:] += np.diag(end)
    ab[1, -1] += end[0, 1]
    ab[3, -2] += end[1, 0]
    psi = solve_banded((2, 2), ab, rhs)
    r = psi[:2].copy()
    r[entry] -= 1.0
    flux_in = f_left[entry].imag
    refl = abs(r) ** 2 * f_left.imag / flux_in
    trans = abs(vectors.T @ psi[-2:]) ** 2 * f_right.imag / flux_in
    result = np.array([trans[0], trans[1], refl[1], refl[0]])
    assert abs(result.sum() - 1.0) < 1e-6
    return result


# Electronic passage at constant velocity: direct integration against Bessel form
a = A * M / (C * K0)
z_end = 200.0
passage = solve_ivp(
    lambda s, c: -1j * np.array([a * c[0] + np.exp(s) * c[1],
                                 np.exp(s) * c[0] - a * c[1]]),
    (np.log(1e-7), np.log(z_end)), np.array([0, 1], dtype=complex),
    method="DOP853", rtol=1e-10, atol=1e-12)
c_end = passage.y[:, -1]
bessel_c2 = float(mp.sqrt(mp.pi / (2 * mp.cosh(mp.pi * a)) * z_end)
                  * abs(mp.besselj(mp.mpc(-0.5, a), z_end)))
assert abs(abs(c_end[1]) - bessel_c2) < 1e-5
h_end = np.array([[a, z_end], [z_end, -a]])
p_direct = abs(np.linalg.eigh(h_end)[1][:, 1] @ c_end) ** 2
p_semi = semiclassical_upper(K0)
assert abs(p_direct - p_semi) < 1e-4

# Exact packet, split-operator propagation
N, DX, DT = 4096, 0.045, 2.0
grid = -60.0 + DX * np.arange(N)
momenta = 2 * np.pi * np.fft.fftfreq(N, DX)
w_grid = coupling(grid)
W_grid = np.sqrt(A * A + w_grid ** 2)
cos_v = np.cos(W_grid * DT / 2)
sin_v = -1j * np.sin(W_grid * DT / 2) / W_grid
v11, v22, v12 = cos_v + sin_v * A, cos_v - sin_v * A, sin_v * w_grid
kinetic = np.exp(-1j * momenta ** 2 * DT / (2 * M))
theta = 0.5 * np.arctan2(w_grid, A)
packet = np.exp(-(grid - X0) ** 2 / (4 * SIGMA_X ** 2) + 1j * K0 * grid)
packet /= np.sqrt(np.sum(abs(packet) ** 2) * DX)
psi = np.array([-np.sin(theta) * packet, np.cos(theta) * packet])


def half_potential(f):
    return np.array([v11 * f[0] + v12 * f[1], v12 * f[0] + v22 * f[1]])


for _ in range(int(round(T_END / DT))):
    psi = half_potential(psi)
    psi = np.fft.ifft(kinetic * np.fft.fft(psi, axis=1), axis=1)
    psi = half_potential(psi)

lower = -np.sin(theta) * psi[0] + np.cos(theta) * psi[1]
upper = np.cos(theta) * psi[0] + np.sin(theta) * psi[1]
density = abs(lower) ** 2 + abs(upper) ** 2
right, left = grid > 0, grid <= 0


def weight(f, mask):
    return np.sum(abs(f[mask]) ** 2) * DX


def mean_momentum(f, mask):
    spectrum = abs(np.fft.fft(np.where(mask, f, 0))) ** 2
    return np.sum(momenta * spectrum) / np.sum(spectrum)


exact = np.array([weight(lower, right), weight(upper, right),
                  weight(lower, left), weight(upper, left)])
inside = np.sum(density[(grid > -12) & (grid < 15)]) * DX
edges = np.sum(density[(grid < -55) | (grid > grid[-1] - 5)]) * DX
assert abs(exact.sum() - 1) < 1e-8 and inside < 1e-3 and edges < 1e-6

# Independent road: stationary probabilities averaged over the packet momenta
sigma_k = 1 / (2 * SIGMA_X)
nodes, weights = np.polynomial.hermite.hermgauss(9)
averaged = sum(g * scattering(K0 + np.sqrt(2) * sigma_k * s)
               for s, g in zip(nodes, weights)) / np.sqrt(np.pi)
assert np.max(abs(averaged - exact)) < 2e-3
R_exact = exact[2] + exact[3]
assert exact[1] < 1e-4 and 0.1 < R_exact < 0.9
assert abs(R_exact - p_semi) < 0.03
assert abs(exact[2] - R_exact ** 2) < 0.02
assert abs(exact[3] - R_exact * (1 - R_exact)) < 0.03

W_R = np.sqrt(A * A + 4 * B * B)
q_trans = mean_momentum(lower, right)
q_ref_low, q_ref_up = mean_momentum(lower, left), mean_momentum(upper, left)
q_trans_rule = np.sqrt(K0 ** 2 + 2 * M * (W_R - A))
q_up_rule = np.sqrt(K0 ** 2 - 4 * M * A)
assert abs(q_trans - q_trans_rule) < 0.1
assert abs(q_ref_low + K0) < 0.1 and abs(q_ref_up + q_up_rule) < 0.1

# One Ehrenfest trajectory over the same time
path = ehrenfest(K0, t_end=T_END)
x_e, q_e = path.y[0, -1].real, path.y[1, -1].real
P_e = upper_population(x_e, path.y[2:, -1])
q_mean_surface = np.sqrt(K0 ** 2 + 2 * M * (-A + (1 - 2 * P_e) * W_R))
assert x_e > 15 and abs(q_e - q_mean_surface) < 1e-3
assert K0 + 3 < q_e < q_trans - 3
near = np.sum(density[abs(grid - x_e) < 5]) * DX
assert near < 0.02
table = []
for x_mark in (-8.0, -6.0, -4.0, -2.0, 0.0, 4.0):
    t_mark = brentq(lambda t: path.sol(t)[0].real - x_mark, 0, T_END)
    y = path.sol(t_mark)
    P = upper_population(x_mark, y[2:])
    W = np.sqrt(A * A + float(coupling(x_mark)) ** 2)
    U = -(1 - 2 * P) * W
    assert abs(y[1].real ** 2 / (2 * M) + U - K0 ** 2 / (2 * M) + A) < 1e-6
    table.append((x_mark, W, P, U, y[1].real))

# Momentum scan below threshold, and the momentum spread of the packet
threshold = np.sqrt(2 * M * (A + W_R))
scan = []
for k in (8.0, 10.0, 14.0, 20.0, 26.0):
    s = scattering(k)
    run = ehrenfest(k)
    P = upper_population(run.y[0, -1].real, run.y[2:, -1])
    assert k < threshold and run.y[0, -1].real > 0
    assert np.max(mean_potential(run.y)) < -A + 1e-6
    p = semiclassical_upper(k)
    assert abs(s[2] + s[3] - p) < 0.03 and abs(P - p) < 0.03
    scan.append((k, s[0], s[2], s[3], p, P))
swarm = np.linspace(K0 - 3 * sigma_k, K0 + 3 * sigma_k, 5)
swarm_transmitted = sum(ehrenfest(k).y[0, -1].real > 0 for k in swarm)
assert swarm_transmitted == len(swarm)

# Above threshold the reflected part disappears
k_high = 32.0
high = scattering(k_high)
assert k_high > threshold and high[2] + high[3] < 1e-3 and high[1] > 0.3

# Entry on the upper surface: the trajectory reflects, the exact wave still splits
up_exact = scattering(K0, start_upper=True)
up_run = ehrenfest(K0, start_upper=True)
assert up_run.y[0, -1].real < 0
assert abs(up_exact[0] - p_semi) < 0.03

print(f"A = {A:.4f} hartree, B = {B:.2f} hartree, C = {C:.2f} 1/bohr")
print(f"mass M = {M:.0f} electron masses")
print(f"entry momentum k = {K0:.1f} a.u., start x = {X0:.1f} bohr")
print(f"packet spreads: {SIGMA_X:.2f} bohr, {sigma_k:.4f} a.u. of momentum")
print(f"propagation time = {T_END:.0f} a.u. of time")
print(f"entry kinetic energy = {K0**2/(2*M):.5f} hartree"
      f" = {K0**2/(2*M)*HARTREE_EV:.4f} eV")
print(f"right-hand limit W_R = {W_R:.6f} hartree")
print(f"threshold momentum of upper surface = {threshold:.3f} a.u.")
print(f"a = A/(Cv) = {a:.5f}, tanh(pi a) = {np.tanh(np.pi*a):.4f} (no unit)")
print(f"upper population p: formula {p_semi:.5f}, integrated {p_direct:.5f}")
print(f"|c2| at z = {z_end:.0f}: Bessel {bessel_c2:.6f},"
      f" integrated {abs(c_end[1]):.6f}")
print("Probabilities: T_lower, T_upper, R_lower, R_upper (no unit)")
print("  exact packet        " + " ".join(f"{abs(v):.4f}" for v in exact))
print("  stationary, averaged " + " ".join(f"{abs(v):.4f}" for v in averaged))
print(f"  semiclassical       {1-p_semi:.4f} {0:.4f}"
      f" {p_semi**2:.4f} {p_semi*(1-p_semi):.4f}")
print(f"exact total reflection = {R_exact:.4f}")
print(f"Ehrenfest transmission = {float(x_e > 0):.0f},"
      f" upper population P = {P_e:.4f}")
print("Final momenta (a.u.)")
print(f"  exact transmitted {q_trans:.3f}, energy rule {q_trans_rule:.3f}")
print(f"  exact reflected: lower {q_ref_low:.3f}, upper {q_ref_up:.3f}")
print(f"  energy rule for reflected upper: {-q_up_rule:.3f}")
print(f"  Ehrenfest {q_e:.3f}, from averaged surface {q_mean_surface:.3f}")
print(f"final kinetic energy, Ehrenfest = {q_e**2/(2*M):.5f} hartree"
      f" = {q_e**2/(2*M)*HARTREE_EV:.3f} eV")
print(f"final kinetic energy, transmitted (rule) ="
      f" {q_trans_rule**2/(2*M):.5f} hartree"
      f" = {q_trans_rule**2/(2*M)*HARTREE_EV:.3f} eV")
x_t = np.sum(grid[right] * density[right]) / np.sum(density[right])
x_r = np.sum(grid[left] * density[left]) / np.sum(density[left])
print(f"final positions (bohr): Ehrenfest {x_e:.2f},"
      f" transmitted {x_t:.2f}, reflected {x_r:.2f}")
print(f"exact probability within 5 bohr of Ehrenfest position = {near:.2e}")
print("Path: x (bohr), W (hartree), P, averaged U (hartree), momentum (a.u.)")
for row in table:
    print("  {:5.1f} {:.6f} {:.4f} {:.6f} {:.3f}".format(*row))
print("Scan: k (a.u.), exact T, R_lower, R_upper, formula p, Ehrenfest P")
for row in scan:
    print("  {:4.1f} {:.4f} {:.4f} {:.4f} {:.4f} {:.4f}".format(*row))
print(f"sampled trajectories transmitted: {swarm_transmitted} of {len(swarm)},"
      f" k from {swarm[0]:.1f} to {swarm[-1]:.1f} a.u.")
print(f"above threshold, k = {k_high:.0f} a.u.: T_lower {high[0]:.4f},"
      f" T_upper {high[1]:.4f}, R {high[2]+high[3]:.1e}")
print(f"upper entry, k = {K0:.0f} a.u.: exact T {up_exact[0]:.4f},"
      f" exact R {up_exact[2]+up_exact[3]:.4f},"
      f" Ehrenfest T {float(up_run.y[0, -1].real > 0):.0f}")
print("done: every assertion held")
```

It prints:

```
A = 0.0006 hartree, B = 0.10 hartree, C = 0.90 1/bohr
mass M = 2000 electron masses
entry momentum k = 10.0 a.u., start x = -18.0 bohr
packet spreads: 1.50 bohr, 0.3333 a.u. of momentum
propagation time = 8000 a.u. of time
entry kinetic energy = 0.02500 hartree = 0.6803 eV
right-hand limit W_R = 0.200001 hartree
threshold momentum of upper surface = 28.327 a.u.
a = A/(Cv) = 0.13333, tanh(pi a) = 0.3960 (no unit)
upper population p: formula 0.30201, integrated 0.30201
|c2| at z = 200: Bessel 0.508841, integrated 0.508841
Probabilities: T_lower, T_upper, R_lower, R_upper (no unit)
  exact packet        0.7003 0.0000 0.0899 0.2098
  stationary, averaged 0.7004 0.0000 0.0898 0.2098
  semiclassical       0.6980 0.0000 0.0912 0.2108
exact total reflection = 0.2997
Ehrenfest transmission = 1, upper population P = 0.3020
Final momenta (a.u.)
  exact transmitted 29.961, energy rule 29.960
  exact reflected: lower -10.014, upper -9.761
  energy rule for reflected upper: -9.757
  Ehrenfest 20.357, from averaged surface 20.357
final kinetic energy, Ehrenfest = 0.10360 hartree = 2.819 eV
final kinetic energy, transmitted (rule) = 0.22440 hartree = 6.106 eV
final positions (bohr): Ehrenfest 45.62, transmitted 68.62, reflected -21.66
exact probability within 5 bohr of Ehrenfest position = 1.37e-04
Path: x (bohr), W (hartree), P, averaged U (hartree), momentum (a.u.)
   -8.0 0.000605 0.0036 -0.000600 10.000
   -6.0 0.000751 0.0930 -0.000611 10.002
   -4.0 0.002797 0.3220 -0.000996 10.079
   -2.0 0.016541 0.3030 -0.006516 11.120
    0.0 0.100002 0.3020 -0.039593 15.999
    4.0 0.197269 0.3020 -0.078116 20.250
Scan: k (a.u.), exact T, R_lower, R_upper, formula p, Ehrenfest P
   8.0 0.7442 0.0655 0.1904 0.2598 0.2598
  10.0 0.7002 0.0899 0.2099 0.3020 0.3020
  14.0 0.6462 0.1251 0.2287 0.3547 0.3547
  20.0 0.6036 0.1571 0.2393 0.3968 0.3968
  26.0 0.5801 0.1763 0.2436 0.4201 0.4201
sampled trajectories transmitted: 5 of 5, k from 9.0 to 11.0 a.u.
above threshold, k = 32 a.u.: T_lower 0.5653, T_upper 0.4347, R 5.0e-09
upper entry, k = 10 a.u.: exact T 0.3040, exact R 0.6960, Ehrenfest T 0
done: every assertion held
```
